# Orbital quadrupole Stevens factor of a Hund term in LS coupling: test program

```python
# Result under test: inside the Hund term (max S, then max L; L >= 1) of l^n,
#   sum_i (3 z_i^2 - r_i^2) = alpha_L <r^2> [3 Lz^2 - L(L+1)],
#   alpha_L = -/+ 2(2l+1-4S)/((2l-1)(2l+3)(2L-1)), "-" for n<2l+1, "+" for n>2l+1.
# l: orbital momentum of one electron, n: electrons, nu/nd: spin up/down counts,
# F^k: Slater integrals. Quadrupoles are in units of <r^2>, hbar = 1.
# Independent road: sphere quadrature plus diagonalization of the Coulomb energy.
import numpy as np
import sympy as sp
from fractions import Fraction
from functools import lru_cache
from itertools import combinations
from math import factorial, comb
from scipy.special import lpmv, gammainc, gamma
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy import constants

# ---------- symbolic checks ----------
ls, ms, ns, ks, Ls, Ms, x, y, z = sp.symbols('l m n k L M x y z')
a2 = lambda j: (j**2 - ms**2) / ((2*j - 1) * (2*j + 1))
assert sp.simplify(3*(a2(ls + 1) + a2(ls)) - 1
                   + 2*(3*ms**2 - ls*(ls + 1)) / ((2*ls - 1)*(2*ls + 3))) == 0
assert sp.expand(sp.summation(ls - ks, (ks, 0, ns - 1)) - ns*(2*ls + 1 - ns)/2) == 0
assert sp.expand(sp.summation(sp.expand(3*(ls - ks)**2 - ls*(ls + 1)), (ks, 0, ns - 1))
                 - ns*(2*ls + 1 - ns)*(2*ls + 1 - 2*ns)/2) == 0
qs = lambda M: 3*M**2 - Ls*(Ls + 1)
c2 = lambda M: Ls*(Ls + 1) - M*(M + 1)
assert sp.expand((2*Ls*(Ls + 1) - 2*Ms**2 - 6)*qs(Ms)
                 - c2(Ms)*qs(Ms + 1) - c2(Ms - 1)*qs(Ms - 1)) == 0
rot = lambda f, u, v: u*sp.diff(f, v) - v*sp.diff(f, u)
f0 = 2*z**2 - x**2 - y**2
assert sp.expand(-sum(rot(rot(f0, u, v), u, v)
                      for u, v in ((x, y), (y, z), (z, x))) - 6*f0) == 0

# ---------- one-electron matrices by quadrature ----------
xg, wg = np.polynomial.legendre.leggauss(24)
CT, PH = np.meshgrid(xg, 2*np.pi*np.arange(24)/24, indexing='ij')
W = wg[:, None] * (2*np.pi/24) * np.ones_like(PH)
ST = np.sqrt(1 - CT**2)

def ylm(l, m):
    a = abs(m)
    Y = (np.sqrt((2*l + 1)/(4*np.pi)*factorial(l - a)/factorial(l + a))
         * lpmv(a, l, CT) * np.exp(1j*a*PH))
    return Y if m >= 0 else (-1)**a * Y.conj()

def shell_matrix(l, f):          # orbital index i has m = l - i
    Y = np.array([ylm(l, l - i) for i in range(2*l + 1)])
    A = np.einsum('aij,ij,bij->ab', Y.conj(), W*f, Y)
    assert abs(A.imag).max() < 1e-12
    return A.real

@lru_cache(None)
def one(l):
    N = 2*l + 1
    lp = np.zeros((N, N))
    for i in range(1, N):
        m = l - i
        lp[i - 1, i] = np.sqrt(l*(l + 1) - m*(m + 1))
    return dict(lz=np.diag([float(l - i) for i in range(N)]), lp=lp,
                q0=shell_matrix(l, 3*CT**2 - 1),
                q2=shell_matrix(l, ST**2*np.cos(2*PH)),
                q1=shell_matrix(l, CT*ST*np.cos(PH)),
                C={k: [shell_matrix(l, np.sqrt(4*np.pi/(2*k + 1))*ylm(k, q))
                       for q in range(-k, k + 1)] for k in range(2, 2*l + 1, 2)})

com = lambda A, B: A @ B - B @ A
for l in (1, 2, 3):
    o = one(l)
    for m in range(-l, l + 1):
        up = np.sum(W*ylm(l + 1, m).conj()*CT*ylm(l, m)).real
        assert abs(up**2 - ((l + 1)**2 - m*m)/((2*l + 1)*(2*l + 3))) < 1e-12
        assert abs(o['q0'][l - m, l - m]
                   + 2*(3*m*m - l*(l + 1))/((2*l - 1)*(2*l + 3))) < 1e-12
    assert abs(np.trace(o['q0'])) < 1e-12          # a full spin shell is spherical
    assert abs(com(o['lp'], o['q0'])
               + 6*shell_matrix(l, CT*ST*np.exp(1j*PH))).max() < 1e-12
    print(f"l={l}: <3cos^2-1>, m=l..0:",
          " ".join(f"{o['q0'][i, i]:+.5f}" for i in range(l + 1)))

# ---------- determinant spaces ----------
@lru_cache(None)
def ann(N, n):                   # annihilators from n to n-1 electrons of one spin
    low = {b: i for i, b in enumerate(combinations(range(N), n - 1))}
    c = np.zeros((N, comb(N, n - 1), comb(N, n)))
    for j, b in enumerate(combinations(range(N), n)):
        for p, a in enumerate(b):
            c[a, low[b[:p] + b[p + 1:]], j] = (-1)**p
    return c

def many(op, n):
    if n == 0:
        return np.zeros((1, 1))
    c = ann(len(op), n)
    cb = np.tensordot(op, c, axes=(1, 0))
    return np.tensordot(c, cb, axes=([0, 1], [0, 1]))

def both(A, B):
    return np.kron(A, np.eye(len(B))) + np.kron(np.eye(len(A)), B)

def full(op, nu, nd):
    return both(many(op, nu), many(op, nd))

def s_plus(N, nu, nd):
    if nd == 0 or nu == N:
        return np.zeros((1, comb(N, nu)*comb(N, nd)))
    return sum(np.kron(ann(N, nu + 1)[a].T, ann(N, nd)[a]) for a in range(N))

def coulomb(l, nu, nd, F):
    N = 2*l + 1
    Hu = np.zeros((comb(N, nu),)*2)
    Hd = np.zeros((comb(N, nd),)*2)
    X = np.zeros((len(Hu)*len(Hd),)*2)
    for k, Fk in F.items():
        for C in one(l)['C'][k]:
            U, D = many(C, nu), many(C, nd)
            Hu += 0.5*Fk*(U.T @ U - many(C.T @ C, nu))
            Hd += 0.5*Fk*(D.T @ D - many(C.T @ C, nd))
            X += np.kron(0.5*Fk*U.T, D)
    return both(Hu, Hd) + X + X.T

def slater_ratios(l):            # nodeless hydrogenic orbital, P^2 ~ r^(2l+2) e^(-r)
    F = {k: quad(lambda r: r**(2*l + 1 - k)*np.exp(-r)*gamma(2*l + 3 + k)
                 * gammainc(2*l + 3 + k, r), 0, 150, limit=200)[0]
         for k in range(2, 2*l + 1, 2)}
    return {k: v/F[2] for k, v in F.items()}

def alpha_formula(l, n, twoS, L):
    sign = -1 if n < 2*l + 1 else 1
    return sign*Fraction(2*(2*l + 1 - 2*twoS), (2*l - 1)*(2*l + 3)*(2*L - 1))

for l in (2, 3):
    print(f"l={l}: hydrogenic F^k/F^2:",
          " ".join(f"k={k}: {v:.4f}" for k, v in slater_ratios(l).items() if k > 2))
print("conf 2S L  Q(M=L)/<r2>  alpha formula  alpha Coulomb diag.")
for l in (1, 2, 3):
    N, o, F, found = 2*l + 1, one(l), slater_ratios(l), {}
    for n in range(1, 2*N):
        open_n = n if n <= N else 2*N - n
        twoS, L = open_n, open_n*(N - open_n)//2
        # stretched determinant = first basis vector of the top M_S sector
        su, sd = min(n, N), n - min(n, N)
        lz_diag = np.diag(full(o['lz'], su, sd))
        assert su - sd == twoS and abs(lz_diag[0] - L) < 1e-12
        assert np.sum(lz_diag > L - 0.5) == 1
        assert abs(full(o['lp'], su, sd)[:, 0]).max() < 1e-12
        Qtop = full(o['q0'], su, sd)[0, 0]
        # Coulomb ground level in the sector of smallest |M_S|
        nu, nd = (n + 1)//2, n//2
        H = coulomb(l, nu, nd, F)
        E, V = eigh(H, subset_by_index=[0, min(len(H), 20) - 1])
        V = V[:, E < E[0] + 1e-8]
        g = V.shape[1]
        assert g == 2*L + 1
        SV, MS = s_plus(N, nu, nd) @ V, (nu - nd)/2
        assert abs(SV.T @ SV + (MS*(MS + 1) - twoS/2*(twoS/2 + 1))*np.eye(g)).max() < 1e-8
        P = {k: V.T @ full(o[k], nu, nd) @ V for k in ('lz', 'lp', 'q0', 'q1', 'q2')}
        lz, lp = P['lz'], P['lp']
        lm = lp.T
        lx = (lp + lm)/2
        assert abs(lm @ lp + lz @ lz + lz - L*(L + 1)*np.eye(g)).max() < 1e-8
        Q = P['q0']
        dc = com(lz, com(lz, Q)) + (com(lp, com(lm, Q)) + com(lm, com(lp, Q)))/2
        assert abs(dc - 6*Q).max() < 1e-8
        name = f"{'spdf'[l]}{n}"
        if L == 0:
            assert abs(Q).max() < 1e-8 and abs(Qtop) < 1e-12
            print(f"{name:4s} {twoS} {L}  {abs(Qtop):.5f}  undefined (L=0)")
            continue
        al = alpha_formula(l, n, twoS, L)
        O = dict(q0=3*lz @ lz - L*(L + 1)*np.eye(g), q2=(lp @ lp + lm @ lm)/2,
                 q1=(lz @ lx + lx @ lz)/2)
        for k in O:
            assert abs(P[k] - float(al)*O[k]).max() < 1e-8
        assert abs(Qtop - float(al)*L*(2*L - 1)) < 1e-12
        found[n] = np.sum(Q*O['q0'])/np.sum(O['q0']**2)
        print(f"{name:4s} {twoS} {L}  {Qtop:+.5f}  {str(al):>7s}  {found[n]:+.7f}")
    for n in range(1, N):
        assert abs(found[n + N] - found[n]) < 1e-9
        assert abs(found[2*N - n] + found[n]) < 1e-9
        assert (found[n] < 0) == (2*n < N)         # sign turns at quarter filling

# ---------- worked example: model d3, term 4F, rank-2 axial field only, no spin-orbit coupling ----------
F2, F4, A = 80000.0, 50000.0, 1000.0
o = one(2)
H0, Q0 = coulomb(2, 3, 0, {2: F2, 4: F4}), full(o['q0'], 3, 0)
mz = np.rint(np.diag(full(o['lz'], 3, 0)))
E0 = np.linalg.eigvalsh(H0)
gap, racahB = E0[-1] - E0[0], F2/49 - 5*F4/441
assert abs(E0[6] - E0[0]) < 1e-6 and abs(E0[7] - E0[-1]) < 1e-6
assert abs(gap - 15*racahB) < 1e-6
al = float(alpha_formula(2, 3, 3, 3))
B20 = al*A
print(f"example d3 4F: F2 = {F2:.0f} cm^-1, F4 = {F4:.0f} cm^-1, A20<r2> = {A:.0f} cm^-1")
print(f"Racah B = {racahB:.2f} cm^-1; E(4P)-E(4F) = {gap:.1f} cm^-1")
print(f"sum of m=2,1,0 quadrupoles = {np.trace(o['q0'][:3, :3]):+.6f} <r2>; L(2L-1) = {3*(2*3 - 1)}")
print(f"alpha_L = {al:+.7f}; B20 = {B20:.4f} cm^-1")
first, exact = {}, {}
for M in range(4):
    b = np.ix_(mz == M, mz == M)
    level = lambda a: np.linalg.eigvalsh(H0[b] + a*Q0[b])[0] - E0[0]
    first[M], exact[M] = B20*(3*M*M - 12), level(A)
    assert abs((level(1.0) - level(-1.0))/2 - al*(3*M*M - 12)) < 1e-7
    second, w = 0.0, 0.0
    if M >= 2:
        assert abs(exact[M] - first[M]) < 1e-6
    else:
        U = np.linalg.eigh(H0[b])[1]
        w = abs((U.T @ Q0[b] @ U)[0, 1])
        second = -(A*w)**2/gap
        small = 10.0             # third order is then about small/gap of second order
        assert abs((level(small) - small*al*(3*M*M - 12))*gap/(small*w)**2 + 1) < 1e-2
        assert exact[M] < first[M]
    print(f"|M|={M}: |<4F|Q|4P>| = {w:.5f} <r2>; second order = {second:.2f} cm^-1")
    print(f"|M|={M}: Stevens = {first[M]:.2f} cm^-1; exact = {round(exact[M], 2) + 0.0:.2f} cm^-1")
mev = constants.h*constants.c*100/constants.e*1e3
print(f"1 cm^-1 = {mev:.6f} meV; B20 = {B20*mev:.4f} meV")
for tag, d in (("Stevens", first), ("exact", exact)):
    print(f"total splitting, {tag} = {d[3] - d[0]:.2f} cm^-1 = {(d[3] - d[0])*mev:.2f} meV")
print("verified")
```

Running it gives:

```
l=1: <3cos^2-1>, m=l..0: -0.40000 +0.80000
l=2: <3cos^2-1>, m=l..0: -0.57143 +0.28571 +0.57143
l=3: <3cos^2-1>, m=l..0: -0.66667 +0.00000 +0.40000 +0.53333
l=2: hydrogenic F^k/F^2: k=4: 0.6522
l=3: hydrogenic F^k/F^2: k=4: 0.6681 k=6: 0.4943
conf 2S L  Q(M=L)/<r2>  alpha formula  alpha Coulomb diag.
p1   1 1  -0.40000     -2/5  -0.4000000
p2   2 1  +0.40000      2/5  +0.4000000
p3   3 0  0.00000  undefined (L=0)
p4   2 1  -0.40000     -2/5  -0.4000000
p5   1 1  +0.40000      2/5  +0.4000000
d1   1 2  -0.57143    -2/21  -0.0952381
d2   2 3  -0.28571   -2/105  -0.0190476
d3   3 3  +0.28571    2/105  +0.0190476
d4   4 2  +0.57143     2/21  +0.0952381
d5   5 0  0.00000  undefined (L=0)
d6   4 2  -0.57143    -2/21  -0.0952381
d7   3 3  -0.28571   -2/105  -0.0190476
d8   2 3  +0.28571    2/105  +0.0190476
d9   1 2  +0.57143     2/21  +0.0952381
f1   1 3  -0.66667    -2/45  -0.0444444
f2   2 5  -0.66667   -2/135  -0.0148148
f3   3 6  -0.26667   -2/495  -0.0040404
f4   4 6  +0.26667    2/495  +0.0040404
f5   5 5  +0.66667    2/135  +0.0148148
f6   6 3  +0.66667     2/45  +0.0444444
f7   7 0  0.00000  undefined (L=0)
f8   6 3  -0.66667    -2/45  -0.0444444
f9   5 5  -0.66667   -2/135  -0.0148148
f10  4 6  -0.26667   -2/495  -0.0040404
f11  3 6  +0.26667    2/495  +0.0040404
f12  2 5  +0.66667    2/135  +0.0148148
f13  1 3  +0.66667     2/45  +0.0444444
example d3 4F: F2 = 80000 cm^-1, F4 = 50000 cm^-1, A20<r2> = 1000 cm^-1
Racah B = 1065.76 cm^-1; E(4P)-E(4F) = 15986.4 cm^-1
sum of m=2,1,0 quadrupoles = +0.285714 <r2>; L(2L-1) = 15
alpha_L = +0.0190476; B20 = 19.0476 cm^-1
|M|=0: |<4F|Q|4P>| = 0.68571 <r2>; second order = -29.41 cm^-1
|M|=0: Stevens = -228.57 cm^-1; exact = -256.16 cm^-1
|M|=1: |<4F|Q|4P>| = 0.55988 <r2>; second order = -19.61 cm^-1
|M|=1: Stevens = -171.43 cm^-1; exact = -191.30 cm^-1
|M|=2: |<4F|Q|4P>| = 0.00000 <r2>; second order = 0.00 cm^-1
|M|=2: Stevens = 0.00 cm^-1; exact = 0.00 cm^-1
|M|=3: |<4F|Q|4P>| = 0.00000 <r2>; second order = 0.00 cm^-1
|M|=3: Stevens = 285.71 cm^-1; exact = 285.71 cm^-1
1 cm^-1 = 0.123984 meV; B20 = 2.3616 meV
total splitting, Stevens = 514.29 cm^-1 = 63.76 meV
total splitting, exact = 541.88 cm^-1 = 67.18 meV
verified
```
